# Faber–Ziman resistivity of a binary liquid alloy and identical partial structure factors: verification in Python

```python
"""Faber-Ziman resistivity of a binary liquid alloy.
Result under test:
  rho = 3 pi m^2 n/(hbar^3 e^2 kF^2) * integral_0^1 4 x^3 F(2 kF x) dx,
  F = sum_i c_i u_i^2 + sum_ij c_i c_j u_i u_j (a_ij - 1),
and for identical partials a_ij = a:
  F = a (c1 u1 + c2 u2)^2 + c1 c2 (u1 - u2)^2.
n: total ion density; c_i: fractions; u_i(q): screened ion potential
transform (eV nm^3); a_ij(q) = 1 + n * transform of (g_ij - 1).
Lengths are in nm and energies in eV unless a name says SI.
Species 1 is potassium-like, species 2 rubidium-like (rough parameters).
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import eval_legendre

PI = np.pi
E, HBAR, M = const.e, const.hbar, const.m_e
H2M = HBAR**2 / (2 * M) / E * 1e18          # hbar^2/2m, eV nm^2
COUL = E / const.epsilon_0 * 1e9            # e^2/epsilon_0, eV nm
U2_SI = (E * 1e-27)**2                      # (eV nm^3)^2 to SI


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


X, WX = gauss(0.0, 1.0, 120)


def hard_sphere_partials(q, c, n, d):
    """Percus-Yevick mixture by Baxter factorization: a_ij and inverse S."""
    c, d = np.array(c, float), np.array(d, float)
    z2 = PI / 6 * n * np.sum(c * d**2)
    z3 = PI / 6 * n * np.sum(c * d**3)
    A = (1 - z3 + 3 * d * z2) / (1 - z3)**2
    B = -1.5 * d**2 * z2 / (1 - z3)**2
    Q = np.zeros((len(q), 2, 2), complex)
    for i in range(2):
        for j in range(2):
            R = (d[i] + d[j]) / 2
            r, w = gauss((d[i] - d[j]) / 2, R, 120)
            factor = A[i] / 2 * (r**2 - R**2) + B[i] * (r - R)
            integral = np.exp(1j * q[:, None] * r) @ (w * factor)
            Q[:, i, j] = (i == j) - 2 * PI * n * np.sqrt(c[i] * c[j]) * integral
    inverse_S = np.einsum('qli,qlj->qij', Q.conj(), Q)
    S = np.linalg.inv(inverse_S).real
    a = 1 + (S - np.eye(2)) / np.sqrt(np.outer(c, c))
    return a, inverse_S


def equal_sphere_a(q, n, eta):
    d = (6 * eta / (PI * n))**(1 / 3)
    return hard_sphere_partials(q, (0.5, 0.5), n, (d, d))[0][:, 0, 0]


def form_factor(q, kF, core, exchange=False):
    """Monovalent empty-core ion with Lindhard screening."""
    x = q / (2 * kF)
    lind = 0.5 + (1 - x**2) / (4 * x) * np.log(np.abs((1 + x) / (1 - x)))
    ne = kF**3 / (3 * PI**2)
    ktf2 = 1.5 * ne * COUL / (H2M * kF**2)
    local = q**2 / (2 * (q**2 + kF**2)) if exchange else 0.0
    return -COUL * np.cos(q * core) / (q**2 + ktf2 * lind * (1 - local))


def general_F(a, u1, u2, c1, c2):
    return (c1 * u1**2 + c2 * u2**2 + c1**2 * u1**2 * (a[:, 0, 0] - 1)
            + c2**2 * u2**2 * (a[:, 1, 1] - 1)
            + 2 * c1 * c2 * u1 * u2 * (a[:, 0, 1] - 1))


def two_terms(a, u1, u2, c2):
    c1 = 1 - c2
    return a * np.abs(c1 * u1 + c2 * u2)**2, c1 * c2 * np.abs(u1 - u2)**2


def resistivity(n, k, F):
    """micro-ohm cm; F is given at q = 2 k X."""
    integral = np.sum(WX * 4 * X**3 * F) * U2_SI
    return 3*PI*M**2*n*1e27 / (HBAR**3 * E**2 * (k*1e9)**2) * integral * 1e8


# Rough typical parameters of the liquid potassium-rubidium regime
N1, N2 = 12.5, 10.3
CORES = (0.113, 0.130)
ETA, TEMP = 0.45, 373.0


def alloy_state(c2):
    n = 1 / ((1 - c2) / N1 + c2 / N2)
    return n, (3 * PI**2 * n)**(1 / 3)


def alloy(c2, eta=ETA, scale=1.0, exchange=False):
    n, kF = alloy_state(c2)
    q = 2 * kF * X
    u1, u2 = (form_factor(q, kF, scale * rc, exchange) for rc in CORES)
    avg, dif = two_terms(equal_sphere_a(q, n, eta), u1, u2, c2)
    return resistivity(n, kF, avg), resistivity(n, kF, dif)


# ---- Test: F from pair functions against random clusters A B B ----
rng = np.random.default_rng(7)
uA, uB, qd, configs, clusters = 1.0, -0.6, 2.0, 40000, 10
centre = rng.random((configs, clusters)) * 2 * PI * 3
arm = qd * rng.uniform(-1, 1, (2, configs, clusters))
amp = np.sum(np.exp(1j * centre)
             * (uA + uB * np.exp(1j * arm).sum(axis=0)), axis=1)
sample = np.abs(amp)**2 / (3 * clusters)
shell = np.sin(qd) / qd
a_test = np.ones((1, 2, 2))
a_test[0, 0, 1] = a_test[0, 1, 0] = 1 + 1.5 * 2 * shell   # two B per A
a_test[0, 1, 1] = 1 + 1.5 * shell**2                      # one other B per B
F_pair = general_F(a_test, uA, uB, 1 / 3, 2 / 3)[0]
F_mc, F_err = sample.mean(), sample.std() / np.sqrt(configs)
assert abs(F_mc - F_pair) < 5 * F_err
assert abs(F_mc - (uA**2 + 2 * uB**2) / 3) > 20 * F_err

# ---- Test: every labelling of fixed positions at fixed composition ----
sites, count2 = 12, 4
phase = np.exp(1j * rng.uniform(0, 2 * PI, sites))
values = []
for chosen in combinations(range(sites), count2):
    u = np.full(sites, uA)
    u[list(chosen)] = uB
    values.append(abs(np.sum(u * phase))**2 / sites)
S_sites = abs(phase.sum())**2 / sites
avg, dif = two_terms(S_sites, uA, uB, count2 / sites)
assert np.isclose(np.mean(values),
                  avg + dif * (sites - S_sites) / (sites - 1), rtol=1e-10)

# ---- Test: two-term form for all potentials forces identical partials ----
s1, s2, c, a, a11, a22, a12 = sp.symbols('s1 s2 c a a11 a22 a12')
full = ((1-c)*s1**2 + c*s2**2 + (1-c)**2*s1**2*(a11-1)
        + c**2*s2**2*(a22-1) + 2*c*(1-c)*s1*s2*(a12-1))
short = a*((1-c)*s1 + c*s2)**2 + c*(1-c)*(s1-s2)**2
coeffs = sp.Poly(sp.expand(full - short), s1, s2).coeffs()
solution = sp.solve(coeffs, [a11, a22, a12], dict=True)
assert len(solution) == 1
assert all(sp.simplify(solution[0][s] - a) == 0 for s in (a11, a22, a12))

# ---- Test: mixture structure obeys core and range conditions ----
ct, dt = np.array([0.3, 0.7]), np.array([1.0, 1.3])
nt = 0.45 * 6 / (PI * np.sum(ct * dt**3))
width, dk = 0.06, 0.15
kt = np.arange(dk, 8 / width, dk)
at, inv_t = hard_sphere_partials(kt, ct, nt, dt)
assert np.max(np.abs(inv_t.imag)) < 1e-9


def smeared(transform, r):
    return np.sum(kt * np.sin(kt * r) * transform
                  * np.exp(-(kt * width)**2 / 2)) * dk / (2 * PI**2 * r)


for i, j in ((0, 0), (0, 1), (1, 1)):
    hole = smeared((at[:, i, j] - 1) / nt, 0.4)
    assert abs(hole + 1) < 1e-5
    direct = ((i == j) - inv_t[:, i, j].real) / (nt * np.sqrt(ct[i] * ct[j]))
    assert abs(smeared(direct, (dt[i] + dt[j]) / 2 + 9 * width)) < 1e-5

# ---- Equimolar example; test general and two-term expressions ----
half = 0.5
n, kF = alloy_state(half)
EF, q = H2M * kF**2, 2 * kF * X
d0 = (6 * ETA / (PI * n))**(1 / 3)
u1, u2 = (form_factor(q, kF, rc) for rc in CORES)
same, _ = hard_sphere_partials(q, (0.3, 0.7), n, (d0, d0))
assert np.allclose(same[:, 0, 0], same[:, 0, 1], atol=1e-8)
assert np.allclose(same[:, 0, 0], same[:, 1, 1], atol=1e-8)
assert np.allclose(general_F(same, u1, u2, 0.3, 0.7),
                   sum(two_terms(same[:, 0, 0], u1, u2, 0.7)), rtol=1e-7)
assert np.isclose(n * form_factor(1e-4 * kF, kF, CORES[0]), -2 * EF / 3,
                  rtol=1e-5)
rho_avg, rho_dif = alloy(half)
rho = rho_avg + rho_dif

# ---- Test: collision operator and conductivity on the Fermi sphere ----
mu, wmu = gauss(-1, 1, 80)
phi = 2 * PI * np.arange(80) / 80
sine = np.sqrt(1 - mu**2)
nx = (sine[:, None] * np.cos(phi)).ravel()
nz = np.repeat(mu, 80)
wsphere = np.repeat(wmu, 80) * 2 * PI / 80
rates = []
for angle in (0.7, 1.1):
    dot = np.sin(angle) * nx + np.cos(angle) * nz
    qs = kF * np.sqrt(np.maximum(2 - 2 * dot, 1e-12))
    v1, v2 = (form_factor(qs, kF, rc) for rc in CORES)
    Fs = sum(two_terms(equal_sphere_a(qs, n, ETA), v1, v2, half))
    angular = np.sum(wsphere * Fs * (1 - nz / np.cos(angle))) * U2_SI
    rates.append(2 * PI / HBAR * n * 1e27 * M * kF * 1e9
                 / (HBAR**2 * (2 * PI)**3) * angular)
assert np.isclose(rates[0], rates[1], rtol=2e-4)
vF = HBAR * kF * 1e9 / M
sigma = (2 * E**2 / (2 * PI)**3 * (kF * 1e9)**2 / (HBAR * vF)
         * np.sum(wsphere * (vF * nz)**2) / rates[0])
assert np.isclose(1e8 / sigma, rho, rtol=2e-4)
tau = 1 / rates[0]
path = vF * tau * 1e9

# ---- Test: excess over a straight line with all else frozen ----
a_half = equal_sphere_a(q, n, ETA)


def frozen(c2):
    return resistivity(n, kF, sum(two_terms(a_half, u1, u2, c2)))


excess = frozen(half) - (frozen(0.0) + frozen(1.0)) / 2
excess_formula = resistivity(n, kF, 0.25 * (u1 - u2)**2 * (1 - a_half))
assert np.isclose(excess, excess_formula, rtol=1e-6, atol=1e-9)

# ---- Neglected effect: unequal ion sizes at the same packing ----
ratio = (N1 / N2)**(1 / 3)
d1 = (6 * ETA / (PI * n * (0.5 + 0.5 * ratio**3)))**(1 / 3)
a_mix, _ = hard_sphere_partials(q, (0.5, 0.5), n, (d1, d1 * ratio))
rho_size = resistivity(n, kF, general_F(a_mix, u1, u2, 0.5, 0.5))
edge = np.array([2 * kF * (1 - 1e-9)])
a_edge = hard_sphere_partials(edge, (0.5, 0.5), n, (d1, d1 * ratio))[0][0]

# ---- Neglected effect: thermal smearing of the Fermi surface ----
kT = const.k * TEMP / E
chem = EF * (1 - PI**2 / 12 * (kT / EF)**2)
ts, wt = gauss(-15, 15, 60)
wt = wt / (4 * np.cosh(ts / 2)**2)
assert abs(wt.sum() - 1) < 1e-5
sigma_T = 0.0
for t, w in zip(ts, wt):
    k = np.sqrt((chem + t * kT) / H2M)
    v1, v2 = (form_factor(2 * k * X, kF, rc) for rc in CORES)
    Fk = sum(two_terms(equal_sphere_a(2 * k * X, n, ETA), v1, v2, half))
    sigma_T += w / resistivity(n, k, Fk)
rho_T = 1 / sigma_T

# ---- Neglected effect: energy exchange with the lighter moving ion ----
mass1 = 39.1 * const.atomic_mass
doppler = HBAR * 2 * kF * 1e9 * np.sqrt(const.k * TEMP / mass1) / E


# ---- Neglected effect: repeated scattering at a single ion ----
def single_site(potential, k, lmax=5):
    """Partial-wave phase shifts and on-shell t minus Born amplitude."""
    p1, w1 = gauss(0, 2 * k, 32)
    p2, w2 = gauss(2 * k, 12 * k, 32)
    p, w = np.r_[p1, p2], np.r_[w1, w2]
    points = np.r_[p, k]
    m, wm = gauss(-1, 1, 96)
    q2 = (points[:, None, None]**2 + points[None, :, None]**2
          - 2 * points[:, None, None] * points[None, :, None] * m)
    U = potential(np.sqrt(q2))
    pole = np.log(13 / 11) / (2 * k) - np.sum(w / (k**2 - p**2))
    D = np.r_[w * p**2 / (k**2 - p**2), k**2 * pole]
    shifts, change = [], []
    for l in range(lmax + 1):
        V = U @ (wm * eval_legendre(l, m)) / 2
        K = np.linalg.solve(np.eye(len(points)) - V * D / (2 * PI**2 * H2M),
                            V[:, -1])[-1]
        shifts.append(np.arctan(-k * K / (4 * PI * H2M)))
        change.append(K / (1 + 1j * k * K / (4 * PI * H2M)) - V[-1, -1])
    return np.array(shifts), np.array(change)


radius, depth = 1 / kF, 0.8 * EF


def well(qq):
    z = qq * radius
    return -4 * PI * depth * (np.sin(z) - z * np.cos(z)) / qq**3


inside = np.sqrt(kF**2 + depth / H2M)
exact_shift = -kF*radius + np.arctan(kF/inside*np.tan(inside*radius))
well_shift = single_site(well, kF)[0][0]
assert np.isclose(well_shift, exact_shift, rtol=0.01)

ls = np.arange(6)
legendre = np.array([(2*l + 1) * eval_legendre(l, 1 - 2*X**2) for l in ls])
t_site, friedel, s_shift = [], [], []
for rc, born in zip(CORES, (u1, u2)):
    shifts, change = single_site(lambda z: form_factor(z, kF, rc), kF)
    t_site.append(born + change @ legendre)
    friedel.append(2 / PI * np.sum((2 * ls + 1) * shifts))
    s_shift.append(shifts[0])
rho_t = resistivity(n, kF, sum(two_terms(a_half, *t_site, half)))

# ---- Printed numbers ----
print(f"K-like, Rb-like ion density: {N1}, {N2} nm^-3")
print(f"Core radii: {CORES[0]:.3f}, {CORES[1]:.3f} nm")
print(f"Packing fraction: {ETA}; temperature: {TEMP:.0f} K")
print("Resistivity in micro-ohm cm by Rb fraction c:")
print("   c   average  c(1-c)   total")
totals = {}
for c2 in (0.0, 0.25, 0.5, 0.75, 1.0):
    ra, rd = alloy(c2)
    totals[c2] = ra + rd
    print(f"{c2:5.2f} {ra:8.3f} {rd:8.3f} {ra + rd:8.3f}")
line_excess = totals[0.5] - (totals[0.0] + totals[1.0]) / 2
print("All values below are for c = 0.5")
print(f"Alloy ion density: {n:.3f} nm^-3")
print(f"kF: {kF:.3f} nm^-1; EF: {EF:.3f} eV")
print(f"Fermi velocity: {vF:.3e} m/s")
print(f"Hard-sphere diameter: {d0:.4f} nm")
ue = [n * form_factor(edge, kF, rc)[0] for rc in CORES]
print(f"n*u at q=2kF, K-like and Rb-like: {ue[0]:.4f}, {ue[1]:.4f} eV")
print(f"a at q=2kF: {equal_sphere_a(edge, n, ETA)[0]:.3f}")
print(f"Relaxation time: {tau * 1e15:.2f} fs")
print(f"Mean free path: {path:.2f} nm; kF*path: {kF * path:.1f}")
print(f"Resistivity: {rho:.3f} micro-ohm cm = {rho * 1e-8:.3e} ohm m")
print(f"From sphere quadrature: {1e8 / sigma:.3f} micro-ohm cm")
print(f"Excess over line, frozen: {excess:.3f} micro-ohm cm")
print(f"Excess over line, actual: {line_excess:.3f} micro-ohm cm")
print("Neglected effects, resistivity in micro-ohm cm:")
print(f"Unequal sizes (diameter ratio {ratio:.3f}): {rho_size:.3f}")
print(f"  a11, a12, a22 at 2kF: {a_edge[0, 0]:.3f}, "
      f"{a_edge[0, 1]:.3f}, {a_edge[1, 1]:.3f}")
print(f"Hubbard exchange in screening: {sum(alloy(0.5, exchange=True)):.3f}")
print(f"Thermal smearing: {rho_T:.3f}")
print(f"Single-site t-matrix: {rho_t:.3f}")
print(f"  s phase shifts, K and Rb: {s_shift[0]:.3f}, {s_shift[1]:.3f} rad")
print(f"  Friedel counts (valence 1): {friedel[0]:.3f}, {friedel[1]:.3f}")
print(f"Core radii up 3 percent: {sum(alloy(0.5, scale=1.03)):.3f}")
print(f"Core radii down 3 percent: {sum(alloy(0.5, scale=0.97)):.3f}")
print(f"Packing fraction 0.43: {sum(alloy(0.5, eta=0.43)):.3f}")
print(f"kT: {kT * 1e3:.2f} meV; kT/EF: {kT / EF:.4f}")
print(f"Ion-motion energy width at 2kF: {doppler * 1e3:.2f} meV")
print("Checks of the building blocks:")
print(f"Cluster F, sampled: {F_mc:.4f} +- {F_err:.4f} (dimensionless)")
print(f"Cluster F, pair functions: {F_pair:.4f} (dimensionless)")
print(f"Square-well shift, solver: {well_shift:.4f} rad")
print(f"Square-well shift, analytic: {exact_shift:.4f} rad")
print("tests ok")
```

Running it gives:

```
K-like, Rb-like ion density: 12.5, 10.3 nm^-3
Core radii: 0.113, 0.130 nm
Packing fraction: 0.45; temperature: 373 K
Resistivity in micro-ohm cm by Rb fraction c:
   c   average  c(1-c)   total
 0.00   10.099    0.000   10.099
 0.25    9.376    5.097   14.473
 0.50    8.958    6.775   15.733
 0.75    8.882    5.061   13.943
 1.00    9.177    0.000    9.177
All values below are for c = 0.5
Alloy ion density: 11.294 nm^-3
kF: 6.941 nm^-1; EF: 1.836 eV
Fermi velocity: 8.035e+05 m/s
Hard-sphere diameter: 0.4238 nm
n*u at q=2kF, K-like and Rb-like: -0.0016, 0.1715 eV
a at q=2kF: 0.835
Relaxation time: 19.97 fs
Mean free path: 16.05 nm; kF*path: 111.4
Resistivity: 15.733 micro-ohm cm = 1.573e-07 ohm m
From sphere quadrature: 15.733 micro-ohm cm
Excess over line, frozen: 4.382 micro-ohm cm
Excess over line, actual: 6.095 micro-ohm cm
Neglected effects, resistivity in micro-ohm cm:
Unequal sizes (diameter ratio 1.067): 16.918
  a11, a12, a22 at 2kF: 0.651, 0.841, 1.055
Hubbard exchange in screening: 23.018
Thermal smearing: 15.887
Single-site t-matrix: 32.512
  s phase shifts, K and Rb: 0.621, 0.496 rad
  Friedel counts (valence 1): 1.273, 1.320
Core radii up 3 percent: 15.831
Core radii down 3 percent: 16.483
Packing fraction 0.43: 17.186
kT: 32.14 meV; kT/EF: 0.0175
Ion-motion energy width at 2kF: 2.57 meV
Checks of the building blocks:
Cluster F, sampled: 0.2587 +- 0.0013 (dimensionless)
Cluster F, pair functions: 0.2592 (dimensionless)
Square-well shift, solver: 0.2675 rad
Square-well shift, analytic: 0.2675 rad
tests ok
```
